# Disproportionation of gallium monochloride in a vessel of fixed volume

## Problem

Gallium monochloride vapour can react with itself to give liquid gallium and gallium trichloride vapour:

\[
3\,\mathrm{GaCl(g)} \rightleftharpoons 2\,\mathrm{Ga(l)}+\mathrm{GaCl_3(g)} .
\]

A closed vessel of fixed volume is held at a fixed temperature at which

\[
K=\frac{p_3}{p_1^3}=14.8\ \mathrm{bar^{-2}},
\]

where \(p_1\) and \(p_3\) are the equilibrium partial pressures of GaCl and GaCl\(_3\). At first the vessel holds nothing but GaCl, at \(P_0=0.30\) bar.

(a) Show that, to the accuracy of these data, half of the GaCl is consumed at equilibrium, and that no other conversion satisfies the equilibrium condition.

(b) How closely do the rounded data fix the conversion?

Treat the gases as ideal and the gallium as a pure bulk liquid of negligible volume. Assume that no other species form and that the liquid can nucleate, so that equilibrium is reached.

## Hints

1. Let \(x\) be the fraction of the initial GaCl that has been consumed. Write every amount in terms of \(x\). At fixed volume and temperature, the partial pressure of an ideal gas is proportional to its own amount.

2. The liquid takes gallium out of the gas, but its amount does not appear in \(K\). Why not?

3. Collect the factors of \(x\) on one side of the equilibrium condition. Does that side rise steadily?

4. For (b), take the logarithm of the equation before differentiating.

## Full solution

### Balance of material

Let the vessel hold \(N_0\) moles of GaCl at the start. When a fraction \(x\) has been consumed, \(N_0x\) moles have reacted. Three moles of GaCl give one mole of GaCl\(_3\) and two moles of gallium, so the amounts are

\[
n_1=N_0(1-x),\qquad n_3=\frac{N_0x}{3},\qquad n_{\mathrm{Ga}}=\frac{2N_0x}{3}.
\]

Since \(p_i=n_iRT/V\) and \(P_0=N_0RT/V\), with the same \(T\) and \(V\),

\[
p_1=P_0(1-x),\qquad p_3=\frac{P_0x}{3}.
\]

The total pressure is their sum,

\[
P=P_0\left(1-x+\frac{x}{3}\right)=P_0\left(1-\frac{2x}{3}\right).
\]

It falls as the reaction proceeds, because three molecules of gas are replaced by one.

### The equilibrium condition

At fixed temperature and volume, equilibrium is the minimum of the Helmholtz energy \(F\). Let \(p^\circ=1\) bar, and let \(\mu_i^\circ\) be the chemical potential of gas \(i\) at that pressure. For ideal gases in contact with a pure liquid,

\[
F=\sum_{i=1,3}n_i\left[\mu_i^\circ+RT\ln\frac{p_i}{p^\circ}-RT\right]+n_{\mathrm{Ga}}\,\mu_{\mathrm{Ga}} .
\]

Because \(p_i\) is proportional to \(n_i\), differentiating the logarithm gives \(+RT\), which cancels the \(-RT\) in the bracket. Hence

\[
\frac{\partial F}{\partial n_i}=\mu_i^\circ+RT\ln\frac{p_i}{p^\circ}=\mu_i .
\]

An increase \(dx\) changes the amounts by \(dn_1=-N_0dx\), \(dn_3=N_0dx/3\) and \(dn_{\mathrm{Ga}}=2N_0dx/3\). Therefore

\[
\frac{dF}{dx}=\frac{N_0}{3}\left(\mu_3+2\mu_{\mathrm{Ga}}-3\mu_1\right).
\]

Define

\[
K=\frac{1}{(p^\circ)^2}\exp\left[-\frac{\mu_3^\circ+2\mu_{\mathrm{Ga}}-3\mu_1^\circ}{RT}\right].
\]

Substitution of the chemical potentials then gives

\[
\frac{dF}{dx}=\frac{N_0RT}{3}\ln\frac{p_3}{K p_1^3}.
\]

This answers the second hint. The chemical potential of a pure liquid does not depend on how much of it there is, so it enters as a constant and is absorbed in \(K\).

At the start \(p_3=0\), and the logarithm tends to minus infinity. In this model the first step of the reaction therefore lowers \(F\) at any initial pressure. The model gives gallium no vapour pressure. Real gallium has a small one, roughly \(4\times10^{-14}\) bar at 730 K, the temperature assumed below. Liquid forms only if \(2KP_0^3\) exceeds it, which means \(P_0\) above about \(10^{-5}\) bar; the results that follow apply above that pressure. As \(x\) grows, \(p_3\) rises and \(p_1\) falls, so the logarithm rises steadily. It passes through zero once, from below, and that point is the minimum of \(F\). There \(p_3=Kp_1^3\).

### One equation for the conversion

Insert the partial pressures:

\[
\frac{P_0x}{3}=K P_0^3(1-x)^3 .
\]

Multiplication by \(3/P_0\) and division by \((1-x)^3\) give

\[
\frac{x}{(1-x)^3}=\kappa,\qquad \kappa=3KP_0^2. \tag{1}
\]

The number \(\kappa\) has no unit, since \(K\) is in bar\(^{-2}\). On the interval \(0<x<1\) the numerator on the left rises and the denominator falls. The left side thus grows continuously from zero to infinity and takes each positive value once. This proves that there is one conversion for each \(\kappa\).

For the given data,

\[
\kappa=3(14.8)(0.30)^2=3.996 .
\]

At \(x=1/2\) the left side of (1) is

\[
\frac{1/2}{(1/2)^3}=4 .
\]

The two values differ by 0.1 per cent, less than the rounding of the data can cause. Half conversion is therefore the result at the stated accuracy.

The condition for a conversion of one half without any rounding is \(3KP_0^2=4\). At 0.30 bar this means

\[
K=\frac{4}{3(0.30)^2}=14.8148\ \mathrm{bar^{-2}},
\]

which rounds to the given constant.

The uniqueness can also be seen by factoring. With \(y=1-x\), equation (1) becomes \(1-y=\kappa y^3\), or

\[
\kappa y^3+y-1=0. \tag{2}
\]

For \(\kappa=4\),

\[
4y^3+y-1=(2y-1)(2y^2+y+1).
\]

The quadratic factor has discriminant \(1-8=-7\), so it has no real root, and \(y=1/2\) is the one real solution.

### The solution for any \(\kappa\)

Equation (2) can be solved with the identity \(\sinh3\theta=3\sinh\theta+4\sinh^3\theta\). Put \(y=a\sinh\theta\), which gives

\[
a\sinh\theta+\kappa a^3\sinh^3\theta=1 .
\]

The two terms have the ratio required by the identity if \(\kappa a^3/a=4/3\), so choose \(a=2/\sqrt{3\kappa}\). The left side is then \((a/3)\sinh3\theta\), and

\[
\sinh3\theta=\frac{3}{a}=\frac{3}{2}\sqrt{3\kappa}.
\]

The conversion is therefore

\[
x=1-\frac{2}{\sqrt{3\kappa}}\sinh\left[\frac13\operatorname{arsinh}\left(\frac32\sqrt{3\kappa}\right)\right].
\]

Taken at face value, \(\kappa=3.996\) gives \(x=0.49987\). These digits serve to compare with one half; the data do not justify them as a prediction.

Two limits show how the result depends on pressure. If \(\kappa\ll1\), write (1) as \(x=\kappa(1-x)^3\) and expand to second order:

\[
x\simeq\kappa-3\kappa^2 .
\]

To leading order, the converted fraction of a dilute vapour is proportional to \(P_0^2\). If \(\kappa\gg1\), the remaining fraction \(y\) is small, and (2) gives \(y\simeq\kappa^{-1/3}\). The conversion approaches one slowly, since \(y\) falls as \(P_0^{-2/3}\).

### Pressures and amounts

With \(x=1/2\),

\[
p_1=0.30\times\frac12=0.15\ \mathrm{bar},\qquad
p_3=0.30\times\frac16=0.05\ \mathrm{bar}.
\]

The total pressure has fallen from 0.30 to 0.20 bar (150 Torr). Chlorine is conserved: \(p_1+3p_3=0.15+0.15=0.30\) bar. Of the gallium first present in the vapour, half remains as GaCl, one sixth is in GaCl\(_3\), and one third is in the liquid.

### (b) What the rounding permits

The logarithm of (1) is

\[
\ln x-3\ln(1-x)=\ln3+\ln K+2\ln P_0 ,
\]

where the pressures are divided by 1 bar. Differentiate both sides:

\[
\left(\frac1x+\frac{3}{1-x}\right)dx=d\ln K+2\,d\ln P_0 .
\]

The bracket equals \((1-x+3x)/[x(1-x)]=(1+2x)/[x(1-x)]\), so

\[
dx=\frac{x(1-x)}{1+2x}\left(d\ln K+2\,d\ln P_0\right). \tag{3}
\]

At \(x=1/2\) the prefactor is \((1/4)/2=1/8\). An error of 1 per cent in \(K\) moves \(x\) by about 0.00125, and the same relative error in \(P_0\) moves it by twice as much.

The rounded data stand for \(K\) between 14.75 and 14.85 bar\(^{-2}\) and \(P_0\) between 0.295 and 0.305 bar. Since \(x\) rises with both, the extreme values follow from the two lower and the two upper ends. The closed solution gives

\[
0.495<x<0.505 .
\]

Most of this width comes from the pressure, which is given to fewer figures and enters squared.

### The model beside a real reactor

In halide vapour-phase epitaxy, GaCl carries gallium from a hot source to the substrate, and disproportionation can occur in cooler parts of the line. Let the given \(K\) belong to 730 K, and let the reaction enthalpy be \(\Delta H=-220\) kJ per mole of GaCl\(_3\) formed; both are rough values assumed for illustration. The initial amount of gas per volume is then \(P_0/(RT)=4.94\) mol/m\(^3\). One third of it becomes liquid gallium. With a molar mass of 69.7 g/mol, this is about 115 mg per litre of vessel. With a rough molar volume of 12 cm\(^3\)/mol, the liquid fills a fraction \(2\times10^{-5}\) of the vessel, so neglecting its volume is justified.

The conversion is much smaller at a lower pressure. At an initial GaCl pressure of 0.01 bar and the same \(K\), \(\kappa=3(14.8)(0.01)^2=0.0044\), and the equilibrium conversion is only about 0.4 per cent. A real line also has flowing gas and a finite residence time, so equilibrium need not be reached. A hydrogen carrier can react with the chlorides to form HCl, which this model leaves out.

For the closed vessel itself, four of the neglected effects can be sized one at a time. The list is not complete: a gaseous mixed chloride Ga\(_2\)Cl\(_4\), formed from GaCl and GaCl\(_3\), would also raise the conversion, by an amount that depends on its stability. With \(p_4=K_4p_1p_3\) the chlorine balance is \(P_0=p_1+3p_3+4p_4\). An assumed \(K_4=2\) bar\(^{-1}\) gives \(x=0.54\), and \(K_4=10\) bar\(^{-1}\) gives \(x=0.61\), so this species can matter as much as the largest effect below. The share of gallium in the liquid hardly changes: 0.335 and 0.344 instead of one third.

- **Temperature.** For constant \(\Delta H\), the van 't Hoff equation gives \(K(T)=K(T_0)\exp[-(\Delta H/R)(1/T-1/T_0)]\), with \(T_0=730\) K. At 720 K, \(K=24.5\) bar\(^{-2}\) and \(x=0.56\); at 740 K, \(K=9.1\) bar\(^{-2}\) and \(x=0.44\). The vessel is filled to 0.30 bar at each temperature.

- **Dimer.** Let GaCl\(_3\) also form Ga\(_2\)Cl\(_6\), with pressure \(p_6=K_dp_3^2\) and a rough \(K_d=0.1\) bar\(^{-1}\). The chlorine balance is then \(P_0=p_1+3p_3+6p_6\). Solved numerically with \(p_3=Kp_1^3\), it gives \(x=0.501\).

- **Gas imperfection.** Assume one second virial coefficient \(B=-1000\) cm\(^3\)/mol for all pairs of molecules. It adds \(2RTBc\) to each gas chemical potential, where \(c\) is the total gas concentration. One such term belongs to GaCl\(_3\) and three to GaCl, so \(K\) is replaced by \(K\exp(4Bc)\) when pressures are defined as \(c_iRT\). With the initial concentration corrected to give 0.30 bar, the numerical root is \(x=0.4995\).

- **Small droplets.** A droplet of radius \(r\) has the gallium activity \(a=\exp[2\gamma V_m/(rRT)]\), where \(\gamma\) is the surface tension and \(V_m\) the molar volume. With a rough \(\gamma=0.7\) N/m and \(r=100\) nm, \(a=1.028\). Two gallium atoms appear in the reaction, so \(K\) is replaced by \(K/a^2\), and \(x=0.493\).

With the values assumed here, the temperature matters most among these four: an error of 10 K shifts the conversion by about 0.06. The ranking depends on those values: droplets of radius 10 nm would give \(x=0.43\), a shift of the same size.

## Variation 1: fixed total pressure

**Question.** The same charge is held under a movable piston at a constant total pressure \(P=0.30\) bar, with the same \(K\) and temperature. What fraction is converted?

**Solution.** The amounts are unchanged as functions of \(x\), but the gas now contracts. The total amount of gas is \(N_0(1-2x/3)\), and each partial pressure is its mole fraction times \(P\):

\[
p_1=P\frac{1-x}{1-2x/3},\qquad
p_3=P\frac{x/3}{1-2x/3}.
\]

The Gibbs energy is now at its minimum. This again requires \(\mu_3+2\mu_{\mathrm{Ga}}=3\mu_1\), and hence \(p_3=Kp_1^3\). After substitution, multiply by \((1-2x/3)^3\) and divide by \(P(1-x)^3\):

\[
KP^2=\frac{(x/3)(1-2x/3)^2}{(1-x)^3}. \tag{4}
\]

The left side is \(14.8\times0.09=1.332\). At \(x=1/2\) the right side is \((4/3)(2/3)^2=0.593\), so the reaction must go further. The logarithmic derivative of the right side is

\[
\frac1x-\frac{4}{3-2x}+\frac{3}{1-x}.
\]

Here \(3/(1-x)\) exceeds \(4/(3-2x)\), because \(3(3-2x)-4(1-x)=5-2x>0\). The right side therefore rises steadily and the root is unique. Solved numerically,

\[
x=0.624 .
\]

The partial pressures are then 0.193 bar of GaCl and 0.107 bar of GaCl\(_3\), and \(0.107/0.193^3\) returns \(K\) within rounding. The conversion is larger than at fixed volume because the piston keeps compressing the gas as molecules disappear, and compression favours the side with fewer gas molecules.

An inert ideal gas changes the comparison. At fixed volume it leaves \(p_1\) and \(p_3\) unaltered, so (1) still holds. At fixed total pressure, a large excess of inert gas keeps the volume nearly constant. Equation (1) then applies approximately, with \(P_0\) as the initial partial pressure of GaCl.

## Variation 2: an insulated vessel

**Question.** The rigid vessel is filled at \(T_0=730\) K and 0.30 bar, then thermally insulated before any reaction occurs. How far does the reaction go? Use \(\Delta H=-220\) kJ/mol at \(T_0\) and a rough constant-volume heat capacity \(C=35\) J/K per mole of initial GaCl. Take \(C\) as independent of temperature and composition, and neglect the heat capacity of the walls.

**Solution.** At fixed volume the energy \(\Delta U\), not the enthalpy, sets the heating. Each mole of GaCl\(_3\) formed reduces the gas by two moles, so

\[
\Delta U=\Delta H-(-2)RT_0=-220+12.1=-207.9\ \mathrm{kJ/mol}.
\]

With \(C\) independent of composition, \(\Delta U\) does not vary with temperature. Per initial mole of GaCl, \(x/3\) moles of GaCl\(_3\) form. Conservation of energy requires \(C(T-T_0)+\Delta U\,x/3=0\), or

\[
T=T_0-\frac{\Delta U\,x}{3C}=730\ \mathrm K+(1980\ \mathrm K)\,x .
\]

Reaching \(x=1/2\) would heat the contents by 990 K, and the equilibrium constant would fall long before that.

At fixed volume it is convenient to use concentrations \(c_i=p_i/(RT)\). The constant \(K_c=c_3/c_1^3=K(RT)^2\) obeys \(d\ln K_c/dT=\Delta U/(RT^2)\). With \(c_0=P_0/(RT_0)\), \(c_1=c_0(1-x)\) and \(c_3=c_0x/3\), integration from \(T_0\) to \(T\) gives

\[
\frac{x}{(1-x)^3}=3KP_0^2\exp\left[-\frac{\Delta U}{R}\left(\frac1T-\frac1{T_0}\right)\right], \tag{5}
\]

where \(K\) is the value at \(T_0\). As \(x\) increases, the left side rises. The right side falls, because \(T\) rises and \(\Delta U\) is negative. There is again one root, and the numerical solution is

\[
x\simeq0.05,\qquad T\simeq830\ \mathrm K .
\]

To see the balance, use the less rounded values \(x=0.0515\) and \(T=832\) K. The exponent in (5) is \(-4.2\), and both sides are about 0.060.

In this model the insulated gas stops at about one tenth of the isothermal conversion. The value \(C=35\) J/K suits the half-converted contents. Nearly pure GaCl has about 29 J/K per mole, and separate heat capacities for each species move the root to about \(x=0.046\) and \(T=837\) K. The neglect of the walls matters far more. The charge in one litre has a heat capacity of about 0.17 J/K, while a spherical silica wall 2 mm thick has roughly 230 J/K. With that wall included, the insulated vessel warms by less than 1 K and reaches \(x=0.496\). The result of the main problem thus needs something to take up the heat of reaction, and the walls of an ordinary vessel nearly suffice.

Numbers in the example were calculated in double precision.
